# Ideal Wurtzite Is Still Polar: Electronic Polarisation at u = 3/8: test program

```python
"""Ideal wurtzite (c/a = sqrt(8/3), u = 3/8) keeps a polar point group, and its
electronic polarisation relative to zincblende is non-zero.

Result under test, with +z = [0001] (cation to anion along the axial bond):
    P*A/e = -6*(u - 3/8) - 4*D/c
P: polarisation relative to ideal zincblende; A: in-plane cell area;
D: sum over the four occupied Wannier centres of (z_centre - z_anion) per pair.
Model: sp3 tight binding, hopping between unlike atoms only, spin degenerate.
Lengths in nm, energies in eV, charges in units of e.
"""
from itertools import permutations, product
import numpy as np
from scipy import constants as const
from scipy.special import erf, erfc

BOND = 0.195
A_LAT = BOND * np.sqrt(8 / 3)
C_LAT = 8 * BOND / 3
U_IDEAL = 3 / 8
AREA = A_LAT**2 * np.sqrt(3) / 2
A1 = A_LAT * np.array([1.0, 0.0, 0.0])
A2 = A_LAT * np.array([0.5, np.sqrt(3) / 2, 0.0])
# index 0: cation, index 1: anion; orbital order s, px, py, pz
LEVELS = np.array([[1.0, 8.0, 8.0, 8.0], [-12.0, 0.0, 0.0, 0.0]])
V_SS, V_SP, V_PP_SIGMA, V_PP_PI = -1.5, 3.0, 4.5, -1.2
DECAY = 3.0                       # hopping ~ exp(-DECAY*(d/BOND - 1))
SP_DIPOLE = np.array([0.08, 0.04])  # <s|z|pz> on cation and anion, nm
TO_UC = const.e * 1e6 * 1e14      # e/nm^2 -> uC/cm^2
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # V nm


def crystal(stacking, u=U_IDEAL):
    """Even atoms are cations, odd atoms anions; one bilayer per letter."""
    n = len(stacking)
    site = np.array(["ABC".index(s) for s in stacking])
    base = np.outer(site, (A1 + A2) / 3)
    base = base + np.outer(np.arange(n), [0, 0, C_LAT / 2])
    pos = np.empty((2 * n, 3))
    pos[0::2] = base
    pos[1::2] = base + np.outer(np.broadcast_to(u, n) * C_LAT, [0, 0, 1])
    return pos, np.array([A1, A2, [0, 0, n * C_LAT / 2]])


def bonds(pos, cell, cutoff=1.2):
    """Cation-anion pairs closer than cutoff*BOND."""
    images = np.array(list(product(range(-3, 4), range(-3, 4), (-1, 0, 1)))) @ cell
    found = []
    for i in range(0, len(pos), 2):
        for j in range(1, len(pos), 2):
            vec = pos[j] - pos[i] + images
            near = np.linalg.norm(vec, axis=1) < cutoff * BOND
            found += [(i, j, v) for v in vec[near]]
    return found


def hopping(vec):
    dist = np.linalg.norm(vec)
    n = vec / dist
    t = np.empty((4, 4))
    t[0, 0] = V_SS
    t[0, 1:] = V_SP * n
    t[1:, 0] = -V_SP * n
    t[1:, 1:] = (V_PP_SIGMA - V_PP_PI) * np.outer(n, n) + V_PP_PI * np.eye(3)
    return t * np.exp(-DECAY * (dist / BOND - 1))


def hamiltonian(pos, cell, k, cutoff=1.2, scale=1.0, field=(0, 0), split=0.0):
    h = np.zeros((len(k), 4 * len(pos), 4 * len(pos)), complex)
    for i, j, v in bonds(pos, cell, cutoff):
        phase = np.exp(1j * k @ v)[:, None, None]
        h[:, 4*i:4*i+4, 4*j:4*j+4] += scale * phase * hopping(v)
    h += h.conj().transpose(0, 2, 1)
    for atom in range(len(pos)):
        kind = atom % 2
        block = np.diag(LEVELS[kind])
        block[0, 3] = block[3, 0] = field[kind] * SP_DIPOLE[kind]
        block[3, 3] += split * kind
        h[:, 4*atom:4*atom+4, 4*atom:4*atom+4] += block
    return h


def plane_mesh(cell, mesh):
    recip = 2 * np.pi * np.linalg.inv(cell).T
    ij = np.array(list(product(range(mesh), repeat=2))) / mesh
    return ij @ recip[:2]


def polarisation(stacking, u=U_IDEAL, mesh=12, dipoles=False, **options):
    """P*A/e from the Berry phase, plus k points, energies, occupied states."""
    pos, cell = crystal(stacking, u)
    layers = len(stacking)
    nz = 48 // layers             # same k spacing along z for every stacking
    g = 2 * np.pi / cell[2, 2]
    flat = plane_mesh(cell, mesh)
    kz = np.outer(np.arange(nz) * g / nz, [0, 0, 1])
    k = (flat[:, None] + kz[None]).reshape(-1, 3)
    energy, vec = np.linalg.eigh(hamiltonian(pos, cell, k, **options))
    nocc = 4 * layers
    occ = vec[:, :, :nocc]
    states = occ.reshape(len(flat), nz, 8 * layers, nocc)
    wrap = np.exp(-1j * g * np.repeat(pos[:, 2], 4))[:, None]
    states = np.concatenate([states, wrap * states[:, :1]], axis=1)
    anion_rows = np.flatnonzero((np.arange(8 * layers) // 4) % 2 == 1)
    proj = np.linalg.det(states[:, :, anion_rows, :])
    # the anion projection can never become singular
    assert np.abs(proj).min() > 2.0 ** (-nocc / 2) * (1 - 1e-9)
    gauge = proj / np.abs(proj)

    def centre(step):
        s, q = states[:, ::step], gauge[:, ::step]
        overlap = np.linalg.det(s[:, :-1].conj().swapaxes(2, 3) @ s[:, 1:])
        angle = np.angle(overlap * q[:, :-1] * q[:, 1:].conj())
        return -angle.sum(axis=1).mean() / g

    # the string discretisation error starts at second order in the spacing
    shift = (4 * centre(1) - centre(2)) / 3 / layers
    if dipoles:
        for atom in range(2 * layers):
            s, p = occ[:, 4 * atom], occ[:, 4 * atom + 3]
            mean = 2 * np.real((s.conj() * p).sum(axis=1)).mean()
            shift += SP_DIPOLE[atom % 2] * mean / layers
    value = -6 * (u - U_IDEAL) - 4 * shift / C_LAT
    return value, k, energy, occ


def bond_energies(stacking, k, occ):
    """Mean axial and basal bond energies, both spins."""
    axial, basal = [], []
    for i, j, v in bonds(*crystal(stacking)):
        left = occ[:, 4*i:4*i+4].conj()
        right = np.einsum("ab,kbn->kan", hopping(v), occ[:, 4*j:4*j+4])
        amp = (left * right).sum(axis=(1, 2)) * np.exp(1j * k @ v)
        (axial if abs(v[2]) > 0.9 * BOND else basal).append(4 * amp.real.mean())
    return np.mean(axial), np.mean(basal)


def interface_charge(u_wz, mesh):
    """Charge per cell area at a wurtzite|zincblende interface, in e."""
    stacking = "AB" * 8 + "ABC" * 5
    u = np.where(np.arange(31) < 16, u_wz, U_IDEAL)
    pos, cell = crystal(stacking, u)
    vec = np.linalg.eigh(hamiltonian(pos, cell, plane_mesh(cell, mesh)))[1]
    number = 2 * (np.abs(vec[:, :, :4 * 31])**2).sum(axis=2).mean(axis=0)
    charge = np.tile([3.0, 5.0], 31) - number.reshape(-1, 4).sum(axis=1)
    z = pos[:, 2] / (C_LAT / 2)
    window = 0.5 * (erf((z - 8) / np.sqrt(2)) - erf((z - 23.5) / np.sqrt(2)))
    return charge @ window


def point_group(stacking):
    """Try all 24 tetrahedron operations on every anion; keep the crystal's."""
    pos, cell = crystal(stacking)
    star = {j: [] for j in range(1, len(pos), 2)}
    for i, j, v in bonds(pos, cell):
        star[j].append(-v)
    images = np.array(list(product(range(-4, 5), range(-4, 5), range(-2, 3)))) @ cell
    cluster = []
    for kind in (0, 1):
        d = (pos[kind::2, None] - pos[1] + images[None]).reshape(-1, 3)
        cluster.append(d[np.linalg.norm(d, axis=1) < 3 * BOND])
    inverse, kept = np.linalg.inv(cell), {}
    for target in star:
        for perm in permutations(range(4)):
            new = np.array(star[target])[list(perm)]
            rot = new.T @ np.linalg.pinv(np.array(star[1]).T)
            good = True
            for kind in (0, 1):
                moved = cluster[kind] @ rot.T + pos[target]
                frac = (moved[:, None] - pos[None, kind::2]) @ inverse
                miss = np.linalg.norm((frac - np.round(frac)) @ cell, axis=2)
                good = good and miss.min(axis=1).max() < 1e-7
            if good:
                kept[tuple(np.round(rot, 5).ravel() + 0.0)] = rot
    dipole = np.linalg.norm(np.sum(star[1], axis=0))
    return len(kept), np.mean(list(kept.values()), axis=0), dipole


def site_fields(stacking, charge, eta):
    """Ewald field along z at a cation and an anion, V/nm, no macroscopic field."""
    pos, cell = crystal(stacking)
    q = charge * np.tile([1.0, -1.0], len(stacking))
    images = np.array(list(product(range(-5, 6), range(-5, 6), range(-3, 4)))) @ cell
    grid = np.array(list(product(range(-5, 6), range(-5, 6), range(-12, 13))))
    gvec = grid[np.any(grid != 0, axis=1)] @ (2 * np.pi * np.linalg.inv(cell).T)
    g2 = (gvec**2).sum(axis=1)
    weight = 4 * np.pi / np.linalg.det(cell) * gvec[:, 2] / g2
    weight = weight * np.exp(-g2 / (4 * eta**2))
    out = []
    for i in (0, 1):
        total = 0.0
        for j in range(len(pos)):
            vec = pos[i] - pos[j] + images
            r = np.linalg.norm(vec, axis=1)
            vec, r = vec[r > 1e-9], r[r > 1e-9]
            screen = erfc(eta*r) + 2*eta*r/np.sqrt(np.pi)*np.exp(-(eta*r)**2)
            total += q[j] * (vec[:, 2] / r**3 * screen).sum()
            total += q[j] * (weight * np.sin(gvec @ (pos[i] - pos[j]))).sum()
        out.append(total * COULOMB)
    return np.array(out)


# Symmetry: regular tetrahedra in both crystals, but only one is polar
ops_wz, inv_wz, dip_wz = point_group("AB")
ops_zb, inv_zb, dip_zb = point_group("ABC")
assert ops_wz == 12 and np.allclose(inv_wz, np.diag([0, 0, 1]), atol=1e-8)
assert ops_zb == 24 and np.allclose(inv_zb, 0, atol=1e-8)
assert max(dip_wz, dip_zb) < 1e-12
extra_wz = len(bonds(*crystal("AB"), cutoff=1.7)) / 2 - 4
extra_zb = len(bonds(*crystal("ABC"), cutoff=1.7)) / 3 - 4
assert extra_wz == 1 and extra_zb == 0

# Berry-phase polarisation at ideal geometry, and its convergence
p_wz, k_wz, e_wz, occ_wz = polarisation("AB", mesh=18)
p_zb, k_zb, e_zb, occ_zb = polarisation("ABC", mesh=18)
p_12 = polarisation("AB")[0]
assert abs(p_wz) > 20 * abs(p_zb) and abs(p_wz) > 20 * abs(p_wz - p_12)
gap = e_wz[:, 8].min() - e_wz[:, 7].max()
assert gap >= LEVELS[0].min() - LEVELS[1].max()
anion_pop = 2 * (np.abs(occ_wz[:, 4:8])**2).sum(axis=(1, 2)).mean()
ion_charge = anion_pop - 5
axial_wz, basal_wz = bond_energies("AB", k_wz, occ_wz)
axial_zb, basal_zb = bond_energies("ABC", k_zb, occ_zb)
assert abs(axial_zb - basal_zb) < 0.05 * abs(axial_wz - basal_wz)

# Centrosymmetric layered structure: D vanishes, only the ionic term remains
p_layered = polarisation("AB", u=0.5, cutoff=1.4)[0]
assert abs(p_layered + 0.75) < 1e-8

# Interface charge from populations against the difference of Berry phases
U_SHIFTED = 0.377
zb_coarse = polarisation("ABC", mesh=4)[0]
interface = []
for u_test in (U_IDEAL, U_SHIFTED):
    berry = polarisation("AB", u=u_test, mesh=4)[0] - zb_coarse
    counted = interface_charge(u_test, 4)
    assert abs(berry - counted) < 0.01 * abs(berry)
    interface.append((berry, counted))

# Leading power of the hopping: six-membered rings
weak = [polarisation("AB", mesh=6, scale=s)[0]
        - polarisation("ABC", mesh=6, scale=s)[0] for s in (0.015, 0.03)]
power = np.log2(abs(weak[1] / weak[0]))
assert abs(power - 6) < 0.5

# Dependence on u and the point where the polarisation vanishes
p_shifted = polarisation("AB", u=U_SHIFTED)[0]
slope = (p_shifted - p_12) / (U_SHIFTED - U_IDEAL)
u_zero = U_IDEAL - p_12 / slope
assert abs(polarisation("AB", u=u_zero)[0]) < 0.05 * abs(p_12)

# Effects outside the basic model
field = site_fields("AB", ion_charge, 6.0)
assert np.allclose(field, site_fields("AB", ion_charge, 8.0), atol=1e-6)
assert np.abs(site_fields("ABC", ion_charge, 6.0)).max() < 1e-6
assert np.abs(field).min() > 1e-3
SPLIT = 0.05
d_far = polarisation("AB", cutoff=1.95)[0] - p_12
d_intra = polarisation("AB", dipoles=True)[0] - p_12
d_field = polarisation("AB", dipoles=True, field=field)[0] - p_12
d_split = polarisation("AB", split=SPLIT)[0] - p_12
EPS_R, THICK = 10.0, 5.0
unit = TO_UC / AREA
p_si = abs(p_wz) * const.e / (AREA * 1e-18)
e_field = p_si / (2 * const.epsilon_0 * EPS_R)
drop = e_field * THICK * 1e-9
assert drop < gap

print(f"bond length {BOND:.3f} nm, a {A_LAT:.4f} nm, c {C_LAT:.4f} nm")
print(f"c/a {C_LAT/A_LAT:.4f}, u {U_IDEAL:.3f}, area A {AREA:.5f} nm^2")
print("cation levels s, p:", LEVELS[0, 0], LEVELS[0, 1], "eV")
print("anion levels s, p:", LEVELS[1, 0], LEVELS[1, 1], "eV")
print("hoppings ss, sp, pp-sigma, pp-pi:", V_SS, V_SP, V_PP_SIGMA, V_PP_PI, "eV")
print(f"hopping decay constant {DECAY:.1f} (per relative bond stretch)")
print(f"point operations: wurtzite {ops_wz}, zincblende {ops_zb}")
print(f"invariant zz: wurtzite {inv_wz[2,2]:.3f}, zincblende {abs(inv_zb[2,2]):.3f}")
print(f"sum of bond vectors at anion, wurtzite: {dip_wz:.1e} nm")
print(f"unlike neighbours at 5/3 bond: wz {extra_wz:.0f}, zb {extra_zb:.0f}")
print(f"band gap on mesh {gap:.3f} eV; anion charge {-ion_charge:.4f} e")
print(f"wurtzite bond energy: axial {axial_wz:.5f}, basal {basal_wz:.5f} eV")
print(f"zincblende bond energy: axial {axial_zb:.5f}, basal {basal_zb:.5f} eV")
print(f"Wannier shift D, ideal wurtzite {-p_wz*C_LAT/4:.4e} nm per pair")
print(f"P*A/e ideal wurtzite {p_wz:.5e}, zincblende {p_zb:.1e}")
print(f"P ideal wurtzite {p_wz*unit:.4f} uC/cm2")
print(f"sheet density |P|/e {abs(p_wz)/AREA*1e14:.3e} cm^-2")
print(f"mesh shift of P, 12x12 to 18x18: {(p_wz-p_12)*unit:.1e} uC/cm2")
print(f"polarisation quantum e/A {unit:.2f} uC/cm2")
print(f"P*A/e of layered u=1/2 structure {p_layered:.6f}")
print(f"P ideal relative to layered structure {(p_wz-p_layered)*unit:.2f} uC/cm2")
for label, pair in zip(("0.375", "0.377"), interface):
    print(f"interface charge u={label}, 4x4 mesh: Berry {pair[0]:.5e},"
          f" counted {pair[1]:.5e} e per A")
print(f"effective power of weak hopping in P: {power:.3f}")
print(f"P at u=0.377: {p_shifted*unit:.4f} uC/cm2")
print(f"anion dynamical charge {slope/2:.3f} e; P vanishes at u = {u_zero:.6f}")
print(f"point-ion field: cation {field[0]:.4f}, anion {field[1]:.4f} V/nm")
print(f"s-p dipole lengths: cation {SP_DIPOLE[0]}, anion {SP_DIPOLE[1]} nm")
print(f"change of P, farther hopping: {d_far*unit:.4f} uC/cm2")
print(f"change of P, intra-atomic dipoles: {d_intra*unit:.4f} uC/cm2")
print(f"change of P, dipoles and point-ion field: {d_field*unit:.4f} uC/cm2")
print(f"change of P, anion pz raised by {SPLIT} eV: {d_split*unit:.4f} uC/cm2")
print(f"superlattice: relative permittivity {EPS_R:.0f}, each layer {THICK:.0f} nm")
print(f"superlattice field {e_field*1e-8:.4f} MV/cm, drop {drop:.4f} V per layer")
print("verified")
```

Output:

```
bond length 0.195 nm, a 0.3184 nm, c 0.5200 nm
c/a 1.6330, u 0.375, area A 0.08781 nm^2
cation levels s, p: 1.0 8.0 eV
anion levels s, p: -12.0 0.0 eV
hoppings ss, sp, pp-sigma, pp-pi: -1.5 3.0 4.5 -1.2 eV
hopping decay constant 3.0 (per relative bond stretch)
point operations: wurtzite 12, zincblende 24
invariant zz: wurtzite 1.000, zincblende 0.000
sum of bond vectors at anion, wurtzite: 2.8e-17 nm
unlike neighbours at 5/3 bond: wz 1, zb 0
band gap on mesh 4.229 eV; anion charge -1.0546 e
wurtzite bond energy: axial -10.44262, basal -10.45702 eV
zincblende bond energy: axial -10.45526, basal -10.45526 eV
Wannier shift D, ideal wurtzite 5.9770e-05 nm per pair
P*A/e ideal wurtzite -4.59769e-04, zincblende 6.6e-07
P ideal wurtzite -0.0839 uC/cm2
sheet density |P|/e 5.236e+11 cm^-2
mesh shift of P, 12x12 to 18x18: -1.2e-05 uC/cm2
polarisation quantum e/A 182.45 uC/cm2
P*A/e of layered u=1/2 structure -0.750000
P ideal relative to layered structure 136.75 uC/cm2
interface charge u=0.375, 4x4 mesh: Berry -5.52864e-04, counted -5.52856e-04 e per A
interface charge u=0.377, 4x4 mesh: Berry -1.28327e-02, counted -1.28327e-02 e per A
effective power of weak hopping in P: 5.679
P at u=0.377: -2.3251 uC/cm2
anion dynamical charge -3.071 e; P vanishes at u = 0.374925
point-ion field: cation -0.5936, anion -0.5936 V/nm
s-p dipole lengths: cation 0.08, anion 0.04 nm
change of P, farther hopping: 0.0870 uC/cm2
change of P, intra-atomic dipoles: 0.0092 uC/cm2
change of P, dipoles and point-ion field: 0.1685 uC/cm2
change of P, anion pz raised by 0.05 eV: 0.3088 uC/cm2
superlattice: relative permittivity 10, each layer 5 nm
superlattice field 0.0474 MV/cm, drop 0.0237 V per layer
verified
```
